# Splitting temperature in a linear ramp

## The premises

**Lecturer:** The splitting temperature you have brought is wrong. State the premises first, so that we can separate them from the step that fails.

**Student:** A silicon wafer co-implanted with hydrogen and helium ions is heated from 300 K at 10 K per minute. I write $b=dT/dt$ for the constant ramp rate and $T$ for absolute temperature. The wafer is treated as a model with two thermally activated branches that meet at an assumed crossover temperature $T_x=$ 700 K. At $T_x$, isothermal splitting takes an assumed time $t_x=$ 600 s. The activation energy is an assumed $E_1=$ 2.0 eV below $T_x$ and an assumed $E_2=$ 0.5 eV above it. The splitting time $t_s(T)$ is continuous at $T_x$.

**Lecturer:** And the damage rule?

**Student:** The fractional damage $D$ starts at zero, the wafer splits at $D=1$, and

$$dD=\frac{dt}{t_s(T)} .$$

The rate depends on the present temperature and not on the earlier path. At constant temperature this gives $D=t/t_s$, so the wafer splits at $t=t_s$, as it must.

**Lecturer:** Those premises stand. All numbers that follow from them belong to this model.

## The wrong attempt

**Lecturer:** Now the attempt itself. It is wrong, and we mark it so before the first line.

> **Wrong attempt.** Write the splitting time as
>
> $$t_s(T)=t_{01}\,e^{E_1/k_BT},\qquad t_{01}=t_x\,e^{-E_1/k_BT_x}.$$
>
> Damage is additive, so add it along the whole ramp:
>
> $$D(T)=\frac{1}{b\,t_{01}}\int_0^{T}e^{-E_1/k_BT'}\,dT'\simeq\frac{k_BT^2}{b\,E_1t_{01}}\,e^{-E_1/k_BT}.$$
>
> Setting $D=1$ gives
>
> $$k_BT^2e^{-E_1/k_BT}=b\,E_1t_{01}.$$
>
> With $x=E_1/k_BT$ this is $x^2e^x=E_1/(k_Bb\,t_{01})$. Taking the square root and halving gives $(x/2)e^{x/2}=\tfrac12\sqrt{E_1/(k_Bb\,t_{01})}$, hence
>
> $$T_w=\frac{E_1}{2k_B\,W\!\left(\tfrac12\sqrt{E_1/(k_Bb\,t_{01})}\right)},$$
>
> where $W$ is the principal Lambert function, defined by $We^W=z$. With $t_{01}=$ 2.39 × 10⁻¹² s, the wrong answer is $T_w=$ 732.4 K.

**Student:** I don't see what is wrong with it. The premise says that damage adds, and I added it.

**Lecturer:** Then let your own premises judge the answer. We can bound the damage at $T_w$ from above without solving the ramp again.

## The symptom

**Student:** A bound from above would have to come out below one to hurt me.

**Lecturer:** It does. Begin below the crossover. For $T'\le T_x$,

$$\frac1{T'}-\frac1{T_x}=\frac{T_x-T'}{T'T_x}\ge\frac{T_x-T'}{T_x^2}.$$

The damage rate there is $t_x^{-1}\exp[-(E_1/k_B)(1/T'-1/T_x)]$. Replacing the difference of reciprocals by its lower bound makes the rate larger, and the integral becomes elementary:

$$D(T_x)\le\frac{1}{b\,t_x}\int_{-\infty}^{T_x}e^{-E_1(T_x-T')/k_BT_x^2}\,dT'=\frac{k_BT_x^2}{b\,E_1t_x}.$$

This bound equals 0.211.

**Student:** So most of the damage still has to come between $T_x$ and $T_w$.

**Lecturer:** Yes, and that interval lasts $(T_w-T_x)/b=$ 194 s. On the upper branch $t_s$ falls as $T$ rises, so the rate in the interval is at most its value at the hot end. The upper branch gives

$$t_s(T_w)=t_x\exp\!\left[\frac{E_2}{k_B}\left(\frac1{T_w}-\frac1{T_x}\right)\right],$$

which is 416 s. The interval therefore adds at most 0.467. Altogether

$$D(T_w)\le\frac{k_BT_x^2}{b\,E_1t_x}+\frac{T_w-T_x}{b\,t_s(T_w)},$$

and the right side is 0.678. A wafer that splits at $D=1$ cannot have split at $T_w$.

**Student:** Both terms are overestimates, and their sum still falls short of one. The answer contradicts the premises.

## The faulty line

**Student:** Which line, then? The integral of $dt/t_s$ is in the premises.

**Lecturer:** The integral is right, but the $t_s$ inside it is not. This line is at fault once $T$ exceeds $T_x$:

$$D(T)=\frac{1}{b\,t_{01}}\int_0^{T}e^{-E_1/k_BT'}\,dT' .$$

It carries the lower branch across the change of activation energy. At $T_w$ it uses a splitting time of 139 s, where the model's upper branch gives 416 s. It counts damage there at 3.00 times the model's rate.

**Student:** Additivity itself survives?

**Lecturer:** It does. An integral over the ramp may be cut at $T_x$ and its two parts added, provided each part contains the splitting time that holds on its own interval.

**Student:** Then the repair is quick. Above $T_x$ I replace $E_1$ by $E_2$ in the exponent and keep $t_{01}$.

**Lecturer:** Test that at the crossover. It gives

$$t_{01}e^{E_2/k_BT_x}=t_x\,e^{-(E_1-E_2)/k_BT_x},$$

which is 9.52 × 10⁻⁹ s. The premises require 600 s at the same temperature. Continuity fixes the second prefactor:

$$t_{02}=t_x\,e^{-E_2/k_BT_x}=t_{01}\,e^{(E_1-E_2)/k_BT_x}.$$

Its value is 0.151 s. The activation energy and the prefactor have to change together.

## The mended derivation

### One branch

**Student:** Before we add a second branch, I want the first one justified. I used $\simeq$ without an error estimate.

**Lecturer:** Take a single branch, $t_s=t_0e^{E/k_BT}$, valid along the ramp up to splitting. Since $dt=dT/b$,

$$D(T)=\frac1{b\,t_0}\int_0^T e^{-E/k_BT'}\,dT'.$$

**Student:** The ramp starts at 300 K, not at zero.

**Lecturer:** For the lower branch at 10 K per minute, the added interval contributes 2.39 × 10⁻²¹ to $D$. At another ramp rate this contribution scales as $1/b$. We keep zero as the lower limit.

Substitute $T'=T/u$ and put $x=E/k_BT$:

$$\int_0^T e^{-E/k_BT'}\,dT'=T\,G(x),\qquad G(x)=\int_1^\infty\frac{e^{-xu}}{u^2}\,du .$$

Integrating by parts twice gives

$$G(x)=\frac{e^{-x}}{x}\left(1-\frac2x\right)+\frac6{x^2}\int_1^\infty\frac{e^{-xu}}{u^4}\,du .$$

The last integral lies between zero and $e^{-x}/x$, because $u^{-4}\le1$ on its range. Hence

$$G(x)=\frac{e^{-x}}{x}\left(1-\frac2x+\rho\right),\qquad 0<\rho<\frac6{x^2}.$$

**Student:** So for $E\gg k_BT$ the bracket tends to one, and $D=1$ becomes

$$\boxed{k_BT^2e^{-E/k_BT}=b\,E\,t_0}$$

with a relative error of order $2k_BT/E$.

**Lecturer:** That is the relative error of the damage. The relative error of the temperature is one order smaller.

**Student:** Why should the two differ? The equation is solved for $T$.

**Lecturer:** Call the approximate damage $D_a=k_BT^2e^{-E/k_BT}/(bEt_0)$. Its logarithmic slope is

$$\frac{d\ln D_a}{d\ln T}=2+\frac{E}{k_BT}=2+x .$$

The full condition is $D_a(1-2/x+\rho)=1$, so $\ln D_a$ must rise from zero to $-\ln(1-2/x+\rho)$, which is $2/x$ to leading order. Dividing by the slope gives

$$\frac{\delta T}{T}\simeq\frac{2/x}{x}=2\left(\frac{k_BT}{E}\right)^2 .$$

Here $\delta T$ is the full root minus the approximate root. It is positive to this order because the approximation counts too much damage.

### Two branches

**Student:** Now put the crossover in.

**Lecturer:** The damage on reaching $T_x$ comes from the lower branch:

$$D(T_x)=\frac{T_x}{b\,t_{01}}\,G\!\left(\frac{E_1}{k_BT_x}\right).$$

In the model this is 0.199, which is below one, so the wafer enters the upper branch unsplit. For $T>T_x$ we cut the integral at the crossover:

$$D(T)=D(T_x)+\frac1{b\,t_{02}}\int_{T_x}^{T}e^{-E_2/k_BT'}\,dT'.$$

The remaining integral is the difference of two integrals that start at zero. The splitting condition is therefore

$$\boxed{\frac{T_x}{b\,t_{01}}G\!\left(\frac{E_1}{k_BT_x}\right)+\frac{1}{b\,t_{02}}\left[T\,G\!\left(\frac{E_2}{k_BT}\right)-T_x\,G\!\left(\frac{E_2}{k_BT_x}\right)\right]=1}$$

**Student:** You subtract an upper-branch term at $T_x$, although the upper branch does not hold below $T_x$. That looks like the same mistake in reverse.

**Lecturer:** The subtraction removes that region. The first term in the bracket integrates the upper law from zero to $T$, the second integrates it from zero to $T_x$, and their difference contains the upper law between $T_x$ and $T$ alone.

**Student:** How do I know that the equation has one root?

**Lecturer:** The left side equals $D(T_x)<1$ at $T=T_x$. Its derivative is $1/[b\,t_s(T)]$, which is positive and increases with $T$ on the upper branch. The left side therefore rises without bound and crosses one once.

**Student:** And if I set $E_2=E_1$?

**Lecturer:** Then $t_{02}=t_{01}$, the two terms at $T_x$ cancel, and $T\,G(E_1/k_BT)/(b\,t_{01})=1$ remains. That is the one-branch condition, as it should be.

**Student:** Why not use the boxed approximation on the upper branch too?

**Lecturer:** Its leading relative error in an integral from zero is $2k_BT/E_2$, which is 0.26 at the splitting temperature we are about to find. We keep $G$ and solve the condition numerically. The result is

$$T_s=\ $$ 757.1 K.

## The size of the error

**Student:** How far off was I?

**Lecturer:** These are the results for the ramp at 10 K per minute. Differences are taken before rounding.

| Quantity | Value |
|---|---|
| Wrong splitting temperature $T_w$ | 732.4 K |
| Mended splitting temperature $T_s$ | 757.1 K |
| Error $T_w-T_s$ | -24.8 K |
| Delay on the ramp, $(T_s-T_w)/b$ | 149 s |
| Model damage at $T_w$ | 0.591 |

**Student:** Part of that may come from the approximation for large $E/k_BT$, not from the wrong $t_s$.

**Lecturer:** We can separate the two. Keep the lower branch throughout, as you did, but use $G$ in place of its approximation. The root moves to 733.7 K, a shift of 1.3 K. The remaining 23.5 K comes from carrying the lower branch past $T_x$.

**Student:** Would the slip make the temperature too low for any pair of activation energies?

**Lecturer:** No, the sign depends on their order. Above $T_x$, the ratio of the model's splitting time to the one you used is

$$\exp\!\left[\frac{E_1-E_2}{k_B}\left(\frac1{T_x}-\frac1T\right)\right].$$

For $E_1>E_2$ it exceeds one, so the slip counts damage too fast and puts splitting too low. For $E_1<E_2$ it is below one, and the slip puts splitting too high. These signs compare roots found with the full integrals and with splitting above $T_x$.

## When one branch is enough

**Student:** Then the one-branch formula is of no use for this wafer.

**Lecturer:** It holds for ramps that finish below the crossover. That requires $D(T_x)\ge1$, or

$$b\le b_x=\frac{T_x}{t_{01}}\,G\!\left(\frac{E_1}{k_BT_x}\right).$$

In the model, $b_x$ is 1.99 K per minute. Your ramp at 10 K per minute is faster, so it needs both branches.

**Student:** Give me a ramp that passes the test.

**Lecturer:** Take 1 K per minute. The one-branch approximation gives 685.4 K, and the full integral gives 686.5 K. Both lie below $T_x$, so the upper branch never enters.

**Student:** And their difference should follow your estimate for $\delta T$.

**Lecturer:** The leading estimate $2T(k_BT/E_1)^2$ is 1.2 K, and the difference between the roots is 1.1 K.

**Student:** So I first compare $b$ with $b_x$. If $b\le b_x$, one splitting law covers the ramp. If $b>b_x$, I carry $D(T_x)$ over and continue with the new activation energy and its matching prefactor.

**Lecturer:** Yes. The damage carries over at the crossover, and the splitting law changes there.